# How NEVPT2 changes CASSCF values of $10Dq$ and $B$ in [CrF$_6$]$^{3-}$: a program that tests the result

```python
# Under test: for [CrF6]3- (and free Cr3+), CASSCF(3,5) averaged over the ten d3 quartets gives a
# larger Racah B and a smaller 10Dq than after second-order correlation (uncontracted NEVPT2).
# 10Dq = E(4T2)-E(4A2); B = [E(4T1a)+E(4T1b)-3E(4T2)]/15 (relative to 4A2); ion: 4P-4F = 15B.
# c/t/v = core/active/virtual; classes nh mp = n core holes, m virtual particles; f0 = core Fock.
# Screening: d(tu|vw) = -4 sum (tu|ia)(ia|vw)/(ea-ei).
# Blocking: d10Dq(2h1p) = Sigma_e - Sigma_t if one fixed addition energy is used in all denominators.
import numpy as np, scipy.sparse as sp, scipy.linalg as la
from scipy.constants import physical_constants as pc
from pyscf import gto, scf, ao2mo, fci
EV = pc['Hartree energy in eV'][0]; CM = pc['electron volt-inverse meter relationship'][0]/100
FOCC, PAIR = 3/5, (3*2)/(5*4)

def cahf(mol, eri, Dc, Da, nc, pick):   # orbitals minimising the average of all quartet energies
    S = mol.intor('int1e_ovlp'); h = mol.intor('int1e_kin')+mol.intor('int1e_nuc')
    s, w = la.eigh(S); X = (w/np.sqrt(s))@w.T; U = None; hist = []; done = False
    for it in range(80):
        vj, vk = scf.hf.dot_eri_dm(eri, np.array([Dc, Da]), hermi=1)
        f0 = h+2*vj[0]-vk[0]; Fc = f0+FOCC*(vj[1]-.5*vk[1]); Fa = f0+PAIR/FOCC*(vj[1]-vk[1])
        ecore = mol.energy_nuc()+np.sum(Dc*(h+f0))
        eav = ecore+FOCC*np.sum(Da*f0)+.5*PAIR*np.sum(Da*(vj[1]-vk[1]))
        if U is None:
            R = X@Fc@X
        else:
            c, a, v = slice(0, nc), slice(nc, nc+na), slice(nc+na, None)
            Mc, Ma = C.T@Fc@C, C.T@Fa@C; g = np.zeros_like(Mc)
            g[c, v] = Mc[c, v]; g[a, v] = Ma[a, v]; g[c, a] = (2*Mc-FOCC*Ma)[c, a]/(2-FOCC)
            Rm = g+g.T
            for b in (c, a, v): Rm[b, b] = Mc[b, b]
            R = U@Rm@U.T; done = abs(g).max() < 3e-7
            if not done:
                hist = (hist+[(R, (U@(g-g.T)@U.T).ravel())])[-8:]; n = len(hist)
                B = np.ones((n+1, n+1)); B[n, n] = 0
                er = np.array([x[1] for x in hist]); B[:n, :n] = er@er.T; B[:n, :n] /= B[:n, :n].max()
                cf = np.linalg.lstsq(B, np.eye(n+1)[n], rcond=1e-14)[0][:n]
                R = sum(y*x[0] for y, x in zip(cf, hist))
        e, U = la.eigh(R); act = sorted(pick(X@U, S)); na = len(act)
        rest = [k for k in range(len(e)) if k not in act]; o = rest[:nc]+act+rest[nc:]
        U = U[:, o]; e = e[o]; C = X@U
        if done: return C, e, f0, ecore, eav, S
        Dc = C[:, :nc]@C[:, :nc].T; Da = C[:, nc:nc+na]@C[:, nc:nc+na].T
    raise AssertionError('orbitals not converged')

# Fock space of ten active spin orbitals, index 2*t+spin
N = np.arange(1024); pop = lambda x: np.array([bin(int(k)).count('1') for k in x])
ann = []
for p in range(10):
    o = N[(N >> p) & 1 == 1]
    ann.append(sp.csr_matrix(((-1.)**pop(o & ((1 << p)-1)), (o ^ (1 << p), o)), shape=(1024, 1024)))
AN = sp.vstack(ann).tocsr(); CR = sp.vstack([a.T for a in ann]).tocsr()
app = lambda M, V: (M@V.reshape(-1, 1024).T).reshape(10, 1024, -1).transpose(0, 2, 1).reshape((10,)+V.shape)
Eop = [(ann[2*t].T@ann[2*u]+ann[2*t+1].T@ann[2*u+1]).tocsr() for t in range(5) for u in range(5)]
nal, nbe = pop(N & 0x155), pop(N & 0x2AA); SEC = {}
for a in range(6):
    for b in range(3):
        if 1 <= a+b <= 5:
            ix = N[(nal == a) & (nbe == b)]
            SEC[a, b] = (ix, np.array([E[ix][:, ix].toarray() for E in Eop]))
def spectrum(h, g):
    hp = (h-.5*np.einsum('tvvu->tu', g)).ravel(); out = {}
    for k, (ix, Ed) in SEC.items():
        out[k] = la.eigh(np.tensordot(hp, Ed, 1)+.5*(Ed@np.tensordot(g.reshape(25, 25), Ed, 1)).sum(0))
    return out
CLS = ['1h', '1p', '1h1p', '2h', '2p', '2h1p', '1h2p']; MINDEN = [9e9]

def setup(eri, Cc, Ca, Cv, ec, ev, f0):
    C = np.hstack([Cc, Ca, Cv]); n = C.shape[1]; nc = Cc.shape[1]
    G = ao2mo.incore.general(eri, (Ca, C, C, C), compact=False).reshape(5, n, n, n)
    s = {'c': slice(0, nc), 't': slice(nc, nc+5), 'v': slice(nc+5, n)}; f = C.T@f0@C
    def so(P, Q, R, T):   # spin-orbital <PQ|RT>
        if P == 't': V = G[:, s[R], s[Q], s[T]].transpose(0, 2, 1, 3)
        elif R == 't': V = G[:, s[P], s[Q], s[T]].transpose(1, 2, 0, 3)
        elif Q == 't': V = G[:, s[T], s[P], s[R]].transpose(2, 0, 3, 1)
        else: V = G[:, s[Q], s[P], s[R]].transpose(2, 1, 3, 0)
        o = np.zeros([2*k for k in V.shape])
        for x in (0, 1):
            for y in (0, 1): o[x::2, y::2, x::2, y::2] = V
        return o
    asym = lambda P, Q, R, T: so(P, Q, R, T)-so(P, Q, T, R).transpose(0, 1, 3, 2)
    fs = lambda P, Q: np.kron(f[s[P], s[Q]], np.eye(2))
    ei, ea = np.repeat(ec, 2), np.repeat(ev, 2)
    i, j = np.triu_indices(len(ei), 1); a, b = np.triu_indices(len(ea), 1); W = {}
    W['2h1p'] = (asym(*'vtcc')[:, :, i, j].transpose(0, 2, 1).reshape(-1, 10), (ea[:, None]-ei[i]-ei[j]).ravel())
    W['1h2p'] = (asym(*'vvct')[a, b].reshape(-1, 10), ((ea[a]+ea[b])[:, None]-ei).ravel())
    W['2h'] = (.5*asym(*'ttcc')[:, :, i, j].reshape(100, -1).T, -ei[i]-ei[j])
    W['2p'] = (.5*asym(*'vvtt')[a, b].transpose(0, 2, 1).reshape(-1, 100), ea[a]+ea[b])
    for nm, V in (('1h1p', asym(*'vtct')), ('direct', so(*'vtct'))):
        W[nm] = (np.hstack([fs(*'vc').reshape(-1, 1), V.transpose(0, 2, 1, 3).reshape(-1, 100)]), (ea[:, None]-ei).ravel())
    W['1h'] = (np.hstack([fs(*'ct'), .5*asym(*'ttct').transpose(2, 0, 1, 3).reshape(-1, 1000)]), -ei)
    W['1p'] = (np.hstack([fs(*'vt'), .5*asym(*'vttt').transpose(0, 1, 3, 2).reshape(-1, 1000)]), ea)
    h, g = f[s['t'], s['t']], G[:, s['t'], s['t'], s['t']]
    return dict(W=W, G=G, s=s, h=h, g=g, spec=spectrum(h, g))
def e2(P, name, vec, EK, const=None):
    W, den = P['W'][name]; tot = 0.
    for k, (ix, _) in SEC.items():
        sub = vec[:, ix]; cols = np.where(abs(sub).max(1) > 1e-13)[0]
        if len(cols) == 0: continue
        Wc = W[:, cols]; rows = Wc.any(1)
        if not rows.any(): continue
        E, U = P['spec'][k]; Xm = Wc[rows]@(sub[cols]@U)
        D = den[rows, None]+((E-EK) if const is None else const+0*E)
        MINDEN[0] = min(MINDEN[0], D.min()); tot -= np.sum(Xm**2/D)
    return tot
def nevpt(P, roots, static):
    E, U = P['spec'][3, 0]; res = {c: [] for c in CLS+['static']}; grad = []
    for k in roots:
        K = np.zeros(1024); K[SEC[3, 0][0]] = U[:, k]; fl = lambda V: V.reshape(-1, 1024)
        aK, cK = app(AN, K), app(CR, K); aa, ca = app(AN, aK), app(CR, aK)
        V = {'2h1p': cK, '1h2p': aK, '2h': fl(app(CR, cK)), '2p': fl(aa), '1h1p': np.vstack([K[None], fl(ca)]),
             '1h': np.vstack([cK, fl(app(CR, ca))]), '1p': np.vstack([aK, fl(app(CR, aa))])}
        V['direct'] = V['1h1p']
        for c in CLS: res[c].append(e2(P, c, V[c], E[k]))
        res['static'].append(e2(P, static[0], V[static[0]], E[k], static[1]))
        grad.append(P['W']['1h1p'][0]@(V['1h1p']@K))
    return E, {c: np.array(x) for c, x in res.items()}, np.array(grad)
dq = lambda e: e[1:4].mean()-e[0]
rb = lambda e: (e[4:7].mean()+e[7:].mean()-3*e[1:4].mean()+e[0])/15
ib = lambda e: (e[7:10].mean()-e[:7].mean())/15
def slater(g):   # real d order xy, yz, z2, xz, x2-y2
    Cr_ = g[0, 4, 4, 0]; B = (g[2, 4, 4, 2]-Cr_)/4
    return B, 49*(B+Cr_/7), 441*Cr_/35
pr = lambda l, x, u='eV': print(f'{l} = {x:.4f} {u}')
main = lambda l, x: print(f'{l} = {x*EV:.4f} eV = {x*EV*CM:.0f} cm^-1')

# ---------- free Cr3+ ----------
ion = gto.M(atom='Cr 0 0 0', basis='def2-svp', charge=3, spin=3, verbose=0); eri = ion.intor('int2e', aosym='s8')
dao = [k for k, l in enumerate(ion.ao_labels(fmt=False)) if l[2][-1] == 'd']
D0 = np.array(scf.hf.init_guess_by_minao(ion))/2
C, e, f0, ec, eav, S = cahf(ion, eri, D0, 0*D0, 9,
    lambda C, S: list(np.where((C[dao]*(S@C)[dao]).sum(0) > .5)[0][:5]))
u, _, vt = la.svd(C[dao[:5], 9:14].T); C[:, 9:14] = C[:, 9:14]@u@vt; Cion = C
P = setup(eri, C[:, 5:9], C[:, 9:14], C[:, 14:], e[5:9], e[14:], f0)
Ei, ri, _ = nevpt(P, range(10), ('direct', 0.)); B0, F2, F4 = slater(P['g'])
assert abs(ib(Ei)-B0) < 1e-6 and abs(ec+Ei.mean()-eav) < 1e-5
Dl = 1.5/EV; El = spectrum(P['h']+Dl*np.diag([0, 0, 1, 0, 1.]), P['g'])[3, 0][0]
assert abs(dq(El)-Dl) < 1e-6 and abs(rb(El)-B0) < 1e-6
assert abs(El[7]-El[4]-np.hypot(Dl-9*B0, 12*B0)) < 1e-6
x = P['G'][:, P['s']['t'], P['s']['c'], P['s']['v']]
dB, dF2, dF4 = slater(-4*np.einsum('tuia,vwia,ia->tuvw', x, x, 1/(e[14:]-e[5:9, None])))
assert abs(dB-ib(ri['static'])) < 1e-6 and dF2 < 0 and dF4 < 0 and dB < 0
Cv = C[:, 9:]; nv = Cv.shape[1]
Hf = fci.direct_spin1.pspace(Cv.T@f0@Cv, ao2mo.incore.full(eri, Cv), nv, (3, 0), np=5000)[1]
Bf = ib(la.eigh(Hf, eigvals_only=True, subset_by_index=[0, 9])); ratio = ib(ri['1p']+ri['2p'])/(Bf-B0)
assert Bf < B0 and 0.4 < ratio < 1.2   # Dyall denominators are too large, so recovery is partial
Bi2 = B0+sum(ib(ri[c]) for c in CLS); assert Bi2 < B0
# all classes against a determinant-space solve, with randomly mixed core and virtual orbitals
rng = np.random.default_rng(1); Q1 = la.qr(rng.normal(size=(4, 4)))[0][:, :2]
Q2 = la.qr(rng.normal(size=(nv-5, nv-5)))[0][:, :2]
m_c, m_v = (Q1**2).T@e[5:9], (Q2**2).T@e[14:]; Cm = np.hstack([C[:, 5:9]@Q1, C[:, 9:14], C[:, 14:]@Q2])
_, rm, _ = nevpt(setup(eri, Cm[:, :2], Cm[:, 2:7], Cm[:, 7:], m_c, m_v, f0), [7, 8, 9], ('direct', 0.))
g9 = ao2mo.restore(1, ao2mo.incore.full(eri, Cm), 9); f9 = Cm.T@f0@Cm
h9 = f9-2*np.einsum('pqii->pq', g9[:, :, :2, :2])+np.einsum('piiq->pq', g9[:, :2, :2, :])
h0 = la.block_diag(np.diag(m_c), f9[2:7, 2:7], np.diag(m_v)); g0 = 0*g9; g0[2:7, 2:7, 2:7, 2:7] = g9[2:7, 2:7, 2:7, 2:7]
ds = fci.direct_spin1; ne = (5, 2)
A1, A0 = ds.absorb_h1e(h9, g9, 9, ne, .5), ds.absorb_h1e(h0, g0, 9, ne, .5)
sa, sb = fci.cistring.make_strings(range(9), 5), fci.cistring.make_strings(range(9), 2)
H = lambda A, c: np.asarray(ds.contract_2e(A, np.ascontiguousarray(c.reshape(len(sa), len(sb))), 9, ne)).ravel()
nh = (4-pop(sa & 3)[:, None]-pop(sb & 3)).ravel(); npt = (pop(sa >> 7)[:, None]+pop(sb >> 7)).ravel()
pix = np.where((nh == 0) & (npt == 0))[0]; basis = np.zeros((10, len(nh))); basis[range(10), pix] = 1
Up = la.eigh(np.array([H(A1, b)[pix] for b in basis]))[1]
hp = {'1h': (1, 0), '1p': (0, 1), '1h1p': (1, 1), '2h': (2, 0), '2p': (0, 2), '2h1p': (2, 1), '1h2p': (1, 2)}
brute = {c: 0. for c in CLS}
for k in (7, 8, 9):
    K = Up[:, k]@basis; E0 = K@H(A0, K); b = H(A1, K); b[pix] = 0; b[(nh == 2) & (npt == 2)] = 0
    xs = 0*b; r = b.copy(); d = r.copy()
    for it in range(300):
        Ad = H(A0, d)-E0*d; al = (r@r)/(d@Ad); xs += al*d; rn = r-al*Ad; rn[pix] = 0
        if rn@rn < 1e-22: break
        d = rn+(rn@rn)/(r@r)*d; r = rn
    for c in CLS:
        m = (nh == hp[c][0]) & (npt == hp[c][1]); brute[c] -= b[m]@xs[m]
dev = max(abs(brute[c]/rm[c].sum()-1) for c in CLS); assert dev < 1e-4
print(f'class sums vs determinant solve, max relative deviation = {dev:.1e}')
pr('ion F2', F2*EV); pr('ion F4', F4*EV); pr('ion direct screening dF2', dF2*EV)
pr('ion direct screening dF4', dF4*EV); pr('ion direct screening dB', dB*EV)
pr('ion B frozen-core full CI', Bf*EV); pr('ion dB(1p+2p)/dB(full CI)', ratio, '')
main('ion B CASSCF', B0); main('ion B NEVPT2', Bi2)

# ---------- [CrF6]3- ----------
fm = gto.M(atom='F 0 0 0', basis='6-31g', charge=-1, verbose=0); DF = np.array(scf.hf.init_guess_by_minao(fm))/2
CF = cahf(fm, fm.intor('int2e', aosym='s8'), DF, 0*DF, 5, lambda C, S: [])[0][:, :5]
R = 1.9; geo = [['Cr', (0, 0, 0)]]+[['F', tuple(sg*R*np.eye(3)[k])] for k in range(3) for sg in (1, -1)]
mol = gto.M(atom=geo, basis={'Cr': 'def2-svp', 'F': '6-31g'}, charge=-3, spin=3, verbose=0)
eri = mol.intor('int2e', aosym='s8'); nm = ion.nao; ref = np.zeros((mol.nao, 5)); ref[:nm] = Cion[:, 9:14]
C, e, f0, ec, eav, S = cahf(mol, eri, la.block_diag(Cion[:, :9]@Cion[:, :9].T, *[CF@CF.T]*6), ref@ref.T, 39,
    lambda C, S: list(np.argsort(((ref.T@S@C)**2).sum(0))[-5:]))
assert np.ptp(e[39:42]) < 1e-5 and np.ptp(e[42:44]) < 1e-5
MINDEN[0] = 9e9; P = setup(eri, C[:, 11:39], C[:, 39:44], C[:, 44:], e[11:39], e[44:], f0)
eadd = P['spec'][4, 0][0][0]-P['spec'][3, 0][0][0]
E, r, gr = nevpt(P, range(10), ('2h1p', eadd)); E2 = E+sum(r[c] for c in CLS)
gr = gr.reshape(10, -1, 56); gs = gr[:, 0::2, 0::2]+gr[:, 1::2, 1::2]
assert abs(ec+E.mean()-eav) < 1e-5 and abs(gs.mean(0)).max() < 1e-5 and abs(gs).max() > 1e-3
assert all(np.ptp(y[k:k+3]) < 1e-5 for y in (E, E2) for k in (1, 4, 7)) and MINDEN[0] > 0.05
x = P['G'][:, P['s']['c'], P['s']['v'], P['s']['c']]; ei = e[11:39]
sig = (x*(2*x-x.transpose(0, 3, 2, 1))/(eadd+e[44:][:, None]-ei[:, None, None]-ei)).sum((2, 3))
dsig = sig[3:].mean(0)-sig[:3].mean(0); assert abs(dsig.sum()-dq(r['static'])) < 1e-6
ct = abs(C[dao, 11:39]).max(0) > 1e-4; semi = np.arange(28) < 4   # ligand eg,t2g holes; Cr 3s3p holes
assert ct.sum() == 7 and dsig[ct].sum() > 0
s, w = la.eigh(S); wl = ((((w*np.sqrt(s))@w.T@C[:, 39:44])[nm:])**2).sum(0); assert wl[3] > wl[0]
split = np.hypot(dq(E)-9*rb(E), 12*rb(E)); assert abs(split/(E[7]-E[4])-1) < 0.1
assert dq(E2) > dq(E) and rb(E2) < rb(E)
pr('Cr-F distance', R, 'angstrom'); print(f'basis functions = {mol.nao}; average CASSCF energy = {eav*EV:.3f} eV')
pr('Lowdin F weight t2g', wl[0], ''); pr('Lowdin F weight eg', wl[3], '')
for l, k in (('4T2', 1), ('4T1a', 4), ('4T1b', 7)):
    print(f'{l}-4A2: CASSCF {(E[k]-E[0])*EV:.4f} eV, NEVPT2 {(E2[k]-E2[0])*EV:.4f} eV')
pr('CASSCF T1 splitting from 10Dq,B', split*EV); pr('CASSCF T1 splitting computed', (E[7]-E[4])*EV)
pr('largest single-state core-virtual gradient', abs(gs).max()*EV); pr('smallest denominator', MINDEN[0]*EV)
for c in CLS:
    print(f'{c:5s} d10Dq {dq(r[c])*EV:+.4f} eV, dB cluster {rb(r[c])*EV:+.4f} eV, dB ion {ib(ri[c])*EV:+.4f} eV')
pr('addition energy E(d4,S=2)-E(4A2)', eadd*EV); pr('Sigma_e', sig[3:].mean(0).sum()*EV); pr('Sigma_t', sig[:3].mean(0).sum()*EV)
pr('Sigma_e-Sigma_t: ligand eg,t2g holes', dsig[ct].sum()*EV); pr('Sigma_e-Sigma_t: Cr 3s3p holes', dsig[semi].sum()*EV)
pr('Sigma_e-Sigma_t: other ligand holes', dsig[~ct & ~semi].sum()*EV)
main('10Dq CASSCF', dq(E)); main('10Dq NEVPT2', dq(E2)); main('B CASSCF', rb(E)); main('B NEVPT2', rb(E2))
pr('B cluster/B ion CASSCF', rb(E)/B0, ''); pr('B cluster/B ion NEVPT2', rb(E2)/Bi2, '')

# ---------- charge-transfer model, eV: 10Dq = minus the ground energy ----------
def model(D, t, om, g):
    b = np.diag(np.sqrt(np.arange(1, 30.)), 1)
    Hm = np.kron([[0, t], [t, D]], np.eye(30))+np.kron(np.eye(2), om*b.T@b)+g*np.kron(np.diag([0, 1.]), b+b.T)
    al = 0.
    for _ in range(200):
        ev, U = la.eigh(np.array([[0, t], [t, D+2*g*al]])); n = U[1, 0]**2; al = -g*n/om
    return -la.eigvalsh(Hm)[0], -(ev[0]+om*al**2), g*g*n*(1-n)/(ev[1]-ev[0]+om), n
D, t, om, g = 10., 2., 20., 4.
ex, mf, s2, n = model(D, t, om, g); ex2, mf2, s22, _ = model(D, t, om, g/2); sc = (ex-mf-s2)/(ex2-mf2-s22)
assert mf < ex and abs(s2/(ex-mf)-1) < 0.15 and 12 < sc < 22
exs, mfs, _, _ = model(D, 0.2, om, 0.5); assert abs((exs-mfs)/(0.02**2*(0.25/om)*om/(D+om))-1) < 0.01
print(f'model D = {D} eV, tau = {t} eV, omega = {om} eV, g = {g} eV, E_relax = {g*g/om:.2f} eV')
pr('model CT weight', n, ''); pr('model 10Dq mean field', mf); pr('model second-order term', s2)
pr('model 10Dq mean field + second order', mf+s2); pr('model 10Dq exact', ex); pr('error ratio g vs g/2', sc, '')
print('done: every assertion held')
```

It prints:

```
class sums vs determinant solve, max relative deviation = 6.5e-11
ion F2 = 10.9530 eV
ion F4 = 6.8914 eV
ion direct screening dF2 = -0.7872 eV
ion direct screening dF4 = -0.1221 eV
ion direct screening dB = -0.0147 eV
ion B frozen-core full CI = 0.1389 eV
ion dB(1p+2p)/dB(full CI) = 0.7574 
ion B CASSCF = 0.1454 eV = 1173 cm^-1
ion B NEVPT2 = 0.1255 eV = 1013 cm^-1
Cr-F distance = 1.9000 angstrom
basis functions = 85; average CASSCF energy = -44612.368 eV
Lowdin F weight t2g = 0.0368 
Lowdin F weight eg = 0.0938 
4T2-4A2: CASSCF 1.8294 eV, NEVPT2 2.0544 eV
4T1a-4A2: CASSCF 2.8854 eV, NEVPT2 3.0928 eV
4T1b-4A2: CASSCF 4.6015 eV, NEVPT2 4.6786 eV
CASSCF T1 splitting from 10Dq,B = 1.7186 eV
CASSCF T1 splitting computed = 1.7161 eV
largest single-state core-virtual gradient = 1.7591 eV
smallest denominator = 7.9885 eV
1h    d10Dq +0.0090 eV, dB cluster -0.0120 eV, dB ion -0.0092 eV
1p    d10Dq +0.0002 eV, dB cluster -0.0003 eV, dB ion -0.0003 eV
1h1p  d10Dq +0.0659 eV, dB cluster +0.0029 eV, dB ion +0.0055 eV
2h    d10Dq +0.0365 eV, dB cluster -0.0108 eV, dB ion -0.0111 eV
2p    d10Dq +0.0109 eV, dB cluster -0.0045 eV, dB ion -0.0047 eV
2h1p  d10Dq +0.1805 eV, dB cluster -0.0009 eV, dB ion -0.0001 eV
1h2p  d10Dq -0.0780 eV, dB cluster -0.0004 eV, dB ion -0.0001 eV
addition energy E(d4,S=2)-E(4A2) = 22.6793 eV
Sigma_e = 0.4313 eV
Sigma_t = 0.2454 eV
Sigma_e-Sigma_t: ligand eg,t2g holes = 0.0801 eV
Sigma_e-Sigma_t: Cr 3s3p holes = -0.0052 eV
Sigma_e-Sigma_t: other ligand holes = 0.1109 eV
10Dq CASSCF = 1.8294 eV = 14755 cm^-1
10Dq NEVPT2 = 2.0544 eV = 16570 cm^-1
B CASSCF = 0.1332 eV = 1075 cm^-1
B NEVPT2 = 0.1072 eV = 865 cm^-1
B cluster/B ion CASSCF = 0.9163 
B cluster/B ion NEVPT2 = 0.8540 
model D = 10.0 eV, tau = 2.0 eV, omega = 20.0 eV, g = 4.0 eV, E_relax = 0.80 eV
model CT weight = 0.0361 
model 10Dq mean field = 0.3862 eV
model second-order term = 0.0181 eV
model 10Dq mean field + second order = 0.4043 eV
model 10Dq exact = 0.4055 eV
error ratio g vs g/2 = 17.0421 
done: every assertion held
```
